# Vibrational Stark shift of a diatomic molecule on an ionic site

## Statement

Let $q$ be the bond length of a diatomic molecule minus its field-free equilibrium value. The molecule stands upright on a surface site. Its stretching potential is

$$V(q)=\tfrac12 kq^2+a_3q^3-P_1q-P_2q^2,\qquad k>0, \tag{1}$$

where $P_1$ and $P_2$ describe the electrostatic action of the site. With reduced mass $m$ and $\omega_0=\sqrt{k/m}$, the following holds to first order in $P_1$ and $P_2$:

$$q_0=\frac{P_1}{k},\qquad \frac{\delta\omega}{\omega_0}=\frac{3a_3P_1}{k^2}-\frac{P_2}{k}. \tag{2}$$

Here $q_0$ is the displacement of the minimum and $\delta\omega$ is the change of the harmonic frequency. Two cases follow.

**Polar molecule, uniform field $F$.** To first order in $F$, $P_j=\mu_jF$ and

$$\frac{\delta\omega}{\omega_0}=F\left(\frac{3a_3\mu_1}{k^2}-\frac{\mu_2}{k}\right). \tag{3}$$

**Homonuclear molecule such as N₂.** Inversion symmetry makes $\mu_1=\mu_2=0$, so the shift linear in a uniform field vanishes. The field gradient $F'$ and the square of the field remain:

$$P_j=\tfrac12\Theta_jF'+\tfrac12\alpha_jF^2,\qquad j=1,2. \tag{4}$$

## Premises and conventions

1. The electrons follow the nuclei adiabatically, so the interaction energy with the static site field adds to the stretching potential.
2. The interaction is electrostatic. The centre of the molecule is held at a fixed height, and its axis lies along the outward surface normal $z$.
3. The site has a threefold or higher rotation axis along $z$. The field on this axis is $F=-\partial\phi/\partial z$, positive outward, and $F'=\partial F/\partial z$. Both are taken at the molecular centre.
4. The external potential $\phi$ is expanded to second order about that centre. The induced response is kept through the axial dipole polarizability $\alpha$.
5. The molecular moments are expanded in the stretch as $\mu=\mu_0+\mu_1q+\mu_2q^2$, and likewise for $\Theta$ and $\alpha$. The coefficients with index 2 are therefore half the second derivatives.
6. The axial quadrupole moment is $\Theta=\tfrac12\sum_i e_i(3z_i^2-r_i^2)$, summed over all charges $e_i$ of the molecule, with positions measured from its centre. For the electron cloud the sum is an integral.

## Proof

### Step 1: the interaction energy

On a threefold or higher axis the terms of $\phi$ linear in $x$ and $y$ vanish, and the second derivatives along $x$ and $y$ are equal. Laplace's equation then fixes each of them as minus one half of the second derivative along $z$. Hence

$$\phi=\phi_0-Fz-\tfrac12F'\left(z^2-\tfrac12(x^2+y^2)\right). \tag{5}$$

Summing $e_i\phi(\mathbf r_i)$ over a neutral molecule removes $\phi_0$. The linear term gives $-\mu F$. In the last term,

$$z^2-\tfrac12(x^2+y^2)=\tfrac12(3z^2-r^2),$$

so it gives $-\tfrac12\Theta F'$.

The field also induces a dipole $\alpha F$. Raising the field from zero to $F$ changes the energy by $-\int_0^F\alpha f\,df=-\tfrac12\alpha F^2$. The total is

$$U(q)=-\mu(q)F-\tfrac12\Theta(q)F'-\tfrac12\alpha(q)F^2. \tag{6}$$

Inserting the expansions in $q$, dropping the constant and keeping terms through $q^2$ gives the form (1) with

$$P_j=\mu_jF+\tfrac12\Theta_jF'+\tfrac12\alpha_jF^2. \tag{7}$$

For a uniform field $F'=0$, and to first order in $F$ only $\mu_jF$ is left.

A homonuclear molecule in a non-degenerate electronic ground state is mapped onto itself by inversion through its midpoint. Inversion reverses the dipole moment, so $\mu=-\mu=0$. This holds at every bond length, hence $\mu_1=\mu_2=0$, and (7) becomes (4).

### Step 2: the curvature at the displaced minimum

Write $b=k-2P_2$ and assume $b>0$. A stationary point $q_0$ of (1) satisfies

$$bq_0+3a_3q_0^2=P_1. \tag{8}$$

The curvature there is $K=V''(q_0)=b+6a_3q_0$. Squaring it and using (8) gives

$$K^2=b^2+12a_3\left(bq_0+3a_3q_0^2\right)=b^2+12a_3P_1. \tag{9}$$

Let the right-hand side be positive. A minimum requires $K>0$, so

$$K=\sqrt{(k-2P_2)^2+12a_3P_1}. \tag{10}$$

The position follows from (8). Since $K+b=2b+6a_3q_0$, the product $q_0(K+b)$ equals $2(bq_0+3a_3q_0^2)=2P_1$, and therefore

$$q_0=\frac{2P_1}{b+K}. \tag{11}$$

At zeroth order $b=K=k$, so (11) gives $q_0=P_1/k$ to first order.

### Step 3: the frequency

The kinetic energy is unchanged by the field. The harmonic frequency at the new minimum is $\omega=\sqrt{K/m}$, and (10) gives

$$\frac{\omega}{\omega_0}=\left[\left(1-\frac{2P_2}{k}\right)^2+\frac{12a_3P_1}{k^2}\right]^{1/4}. \tag{12}$$

To first order the bracket is $1-4P_2/k+12a_3P_1/k^2$. Its fourth root is one plus a quarter of the small terms, which is (2).

The two terms have separate origins. The first arises because the force $P_1$ moves the bond to a place where the cubic term changes the curvature. The second is the curvature of the interaction itself.

### Step 4: the quantum transition from $n=0$ to $n=1$

The same expression holds for the vibrational transition, to first order in $P_1$ and $P_2$ and to lowest order in $a_3$ for each of the two coefficients. The states are understood as perturbation series in $a_3$ about the harmonic oscillator.

First-order perturbation theory in $P_1$ and $P_2$ gives

$$\delta E_n=-P_1\langle q\rangle_n-P_2\langle q^2\rangle_n, \tag{13}$$

with averages in the field-free states. In a stationary state the mean momentum is constant, so the mean force vanishes:

$$k\langle q\rangle_n+3a_3\langle q^2\rangle_n=0. \tag{14}$$

The field-free Hamiltonian is unchanged when $q$ and $a_3$ both change sign. Thus $\langle q^2\rangle_n$ is even in $a_3$, and its lowest-order value is the harmonic one, $(n+\tfrac12)\hbar/(m\omega_0)$. Between $n=0$ and $n=1$ it rises by $\hbar/(m\omega_0)$. Equations (13) and (14) then give

$$\hbar\,\delta\omega_{10}=\frac{\hbar}{m\omega_0}\left(\frac{3a_3P_1}{k}-P_2\right). \tag{15}$$

Division by $\hbar\omega_0$ and use of $m\omega_0^2=k$ reproduce (2). ∎

## Signs

By (2), the shift is to higher frequency (blue) when

$$3a_3P_1>kP_2. \tag{16}$$

For $a_3<0$, a compressing force $P_1<0$ contributes a blue shift, and a stretching force contributes a red shift. A positive $P_2$ contributes a red shift.

Turning a polar molecule end over end in the same uniform field reverses $\mu_1$ and $\mu_2$ along $z$. The shift (3) then changes sign. For CO standing with carbon down on a cation whose field points outward, $F$ points from C to O. With $\mu_1$ and $\mu_2$ counted positive in that direction, the dipole terms $\mu_jF$ of (7) contribute the amount (3) to the shift, and this contribution is blue when $3a_3\mu_1/k>\mu_2$.

Turning N₂ end over end leaves (4) unchanged. Reversing all charges of the surface at fixed geometry reverses $F'$ but not $F^2$. The quadrupole part of the N₂ shift then changes sign, while the polarizability part does not.

## The field above a lattice of cations

The illustration needs $F$ and $F'$ above a cation site. Take the following model of the basal surface of α-Al₂O₃. Point charges $Q$ form a triangular lattice of period $a$ in the plane $z=0$, one per cell of area $A=\sqrt3a^2/2$. A uniform sheet of charge density $-Q/A$ below this plane makes the whole neutral. The surface charges are fixed.

With a cation at the origin, the charge density of the lattice plane is $(Q/A)\sum_{\mathbf G}e^{i\mathbf G\cdot\boldsymbol\rho}$. Here $\mathbf G$ runs over the reciprocal lattice and $\boldsymbol\rho$ is the position in the plane. For $\mathbf G\neq0$, Laplace's equation and decay away from the plane require a potential $\phi_G\,e^{i\mathbf G\cdot\boldsymbol\rho-G|z|}$. The jump of the normal field at $z=0$ gives $2\varepsilon_0G\phi_G=Q/A$.

The term $\mathbf G=0$ is the field $Q/(2\varepsilon_0A)$ of a uniform plane. Above both planes the neutralising sheet cancels it. On the axis through the cation, for $z>0$,

$$F(z)=\frac{Q}{2\varepsilon_0A}\sum_{\mathbf G\neq0}e^{-Gz},\qquad F'(z)=-\frac{Q}{2\varepsilon_0A}\sum_{\mathbf G\neq0}G\,e^{-Gz}. \tag{17}$$

The lengths of the reciprocal vectors are

$$G=\frac{4\pi}{\sqrt3\,a}\sqrt{h^2+hl+l^2},\qquad h,l\ \text{integers}. \tag{18}$$

Every term in the sums is positive. For $Q>0$ the field therefore points outward and weakens with height: $F>0$ and $F'<0$.

## Numerical illustration: N₂ on cation sites of α-Al₂O₃

The period is the compiled lattice constant of corundum, $a=$ 4.7589 Å (listed by F. Lallet 2009, room temperature presumed). The mass of a nitrogen atom is 14.003 amu, and $m$ is half of it. All entries in the following table are assumed parameters of the model.

| Assumed parameter | Value |
|---|---|
| Cation charge $Q$ | 1.5 $e$ |
| Height $z$ of the molecular centre | 2.5 Å |
| Force constant $k$ | 2300 N/m |
| Cubic constant $a_3$ | −3100 N/(m Å) |
| $\Theta_1$ | 0.5 $e$ Å |
| $\Theta_2$ | −0.2 $e$ |
| $\alpha_1/(4\pi\varepsilon_0)$ | 3 Å² |
| $\alpha_2/(4\pi\varepsilon_0)$ | 1 Å |

**Field.** Equations (17) and (18) give $F=$ 0.999 V/Å and $F'=$ −1.63 V/Å².

**Force and curvature terms.** Equation (4) gives $P_1=$ −0.303 eV/Å and $P_2=$ 0.197 eV/Å². The force is compressive, and by (2) the bond length changes by −0.00211 Å.

**Frequency.** The field-free harmonic wavenumber is $\omega_0/(2\pi c)=$ 2361 cm⁻¹, with $c$ the speed of light. Equation (2) is linear in $P_1$ and $P_2$, so the contributions add:

| Contribution | Shift of the wavenumber (cm⁻¹) |
|---|---|
| Quadrupole in the field gradient | 24.4 |
| Polarizability in the squared field | −7.49 |
| Sum | 16.9 |

Without linearisation, equation (12) gives a shift of 16.7 cm⁻¹.

The model thus yields a blue shift for N₂ above the cation, although the dipole term (3) is zero. The field gradient compresses the bond and raises the frequency, and the squared field cancels part of this rise.